# Why silicon between vias turns capacitive near 15 GHz, and when: a numerical check

```python
"""Coupling of two through-silicon vias: conduction against displacement.

Result under test: in uniform silicon of resistivity rho and permittivity
eps, G = K/rho and C = eps*K per unit length, K = pi/arccosh(p/(2b)), so the
two currents are equal at f_c = 1/(2 pi rho eps) for every geometry.
With oxide liners in series (C_L), r = C_L/C and x = f/f_c, the terminal
admittance has Re/Im = x r / (1 + x^2 (1+r)), if the silicon surface at
each liner is an equipotential and its space charge adds no series
capacitance (strong accumulation).
a: copper radius, b: outer liner radius, p: pitch, L: via depth.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

UM = 1e-6
rho = 0.1                       # ohm m, equal to 10 ohm cm
eps_si = 11.7 * sc.epsilon_0
eps_ox = 3.9 * sc.epsilon_0
a, b, p, L = 2.5 * UM, 2.6 * UM, 20 * UM, 50 * UM


def shape_factor(radius, pitch):
    return np.pi / np.arccosh(pitch / (2 * radius))


def field_flux(core, outer, pitch, e_shell, e_out, order=24, points=80):
    """Permittivity-weighted flux per volt and length, by multipoles.

    Cores at +1/2 V and -1/2 V, each in a shell, in an outer medium.
    Both the potential and the normal flux are matched at the shell edge.
    """
    th = (np.arange(points) + 0.5) * np.pi / points
    direction = np.exp(1j * th)
    z = outer * direction
    z_mirror = -pitch - outer * np.cos(th) + 1j * outer * np.sin(th)
    dir_mirror = -np.cos(th) + 1j * np.sin(th)
    n_all = order + 1
    mat = np.zeros((2 * points, 2 * n_all), complex)
    scale = abs(e_out)
    for n in range(n_all):
        if n == 0:
            pot = -np.log(abs(z)) + np.log(abs(z_mirror))
            slope = (-direction / z).real - (-dir_mirror / z_mirror).real
            shell = np.full(points, np.log(outer / core))
            shell_slope = np.full(points, 1 / outer)
        else:
            pot = ((outer / z)**n).real - ((outer / z_mirror)**n).real
            slope = ((-n * (outer / z)**n / z * direction).real
                     - (-n * (outer / z_mirror)**n / z_mirror
                        * dir_mirror).real)
            q = (core / outer)**(2 * n)
            shell = (1 - q) * np.cos(n * th)
            shell_slope = n / outer * (1 + q) * np.cos(n * th)
        mat[:points, n] = pot
        mat[:points, n_all + n] = -shell
        mat[points:, n] = outer * e_out / scale * slope
        mat[points:, n_all + n] = -outer * e_shell / scale * shell_slope
    rhs = np.zeros(2 * points, complex)
    rhs[:points] = 0.5
    coef = np.linalg.lstsq(mat, rhs, rcond=None)[0]
    return -2 * np.pi * e_shell * coef[n_all]


def line_charge_slope(z, radius, pitch):
    """Complex derivative of the two-line-charge potential for 1 V."""
    d = np.sqrt(pitch**2 / 4 - radius**2)
    return shape_factor(radius, pitch) / (2 * np.pi) * (
        1 / (z + d) - 1 / (z - d))


def joule_factor(radius, pitch, nodes=100):
    """Integral of E squared over the silicon cross-section for 1 V."""
    t, w = np.polynomial.legendre.leggauss(nodes)
    t, w = (t + 1) / 2, w / 2
    total = 0.0
    for start in (0.0, np.pi / 2):
        for th, wt in zip(start + t * np.pi / 2, w * np.pi / 2):
            low = max(0.0, -np.cos(th)) * 2 * radius / pitch
            u = low + (1 - low) * t
            z = pitch / 2 + radius / u * np.exp(1j * th)
            e2 = abs(line_charge_slope(z, radius, pitch))**2
            total += wt * np.sum(w * (1 - low) * e2 * radius**2 / u**3)
    return 4 * total


# Shared factor: C from multipole charge, G from Joule heat, three pitches
f_c = 1 / (2 * np.pi * rho * eps_si)
pitch_rows = []
for pitch in (7 * UM, 20 * UM, 60 * UM):
    C_charge = field_flux(b, 1.1 * b, pitch, eps_si, eps_si).real
    G_heat = joule_factor(b, pitch) / rho
    K_formula = shape_factor(b, pitch)
    assert abs(C_charge / (eps_si * K_formula) - 1) < 1e-6
    assert abs(G_heat * rho / K_formula - 1) < 1e-5
    f_equal = G_heat / (2 * np.pi * C_charge)
    assert abs(f_equal / f_c - 1) < 2e-5
    pitch_rows.append((pitch, K_formula, f_equal))

# The line-charge potential is +1/2 V all round the via surface
angles = np.linspace(0, 2 * np.pi, 50)
d_line = np.sqrt(p**2 / 4 - b**2)
z_rim = p / 2 + b * np.exp(1j * angles)
K = shape_factor(b, p)
rim_pot = K / (2 * np.pi) * np.log(abs(z_rim + d_line) / abs(z_rim - d_line))
assert np.max(abs(rim_pot - 0.5)) < 1e-10

# Liners in series with the silicon
G, C = K / rho, eps_si * K
C_one = 2 * np.pi * eps_ox / np.log(b / a)
C_L = C_one / 2
r = C_L / C


def ratio_formula(x, r_value):
    return x * r_value / (1 + x**2 * (1 + r_value))


def peak_formula(r_value):
    return r_value / (2 * np.sqrt(1 + r_value))


def terminal_field(f):
    """Terminal admittance per length from the full field solution."""
    omega = 2 * np.pi * f
    e_complex = eps_si + 1 / (1j * omega * rho)
    return 1j * omega * field_flux(a, b, p, eps_ox, e_complex)


r_min = 2 + 2 * np.sqrt(2)
x_scan = np.logspace(-3, 2, 40001)
for r_test in (0.98 * r_min, 1.02 * r_min, r):
    Z = 1 / (1j * x_scan * r_test) + 1 / (1 + 1j * x_scan)
    Y = 1 / Z
    scan = Y.real / Y.imag
    assert abs(scan.max() / peak_formula(r_test) - 1) < 1e-5
    assert abs(x_scan[scan.argmax()] * np.sqrt(1 + r_test) - 1) < 1e-3
    assert (scan.max() > 1) == (r_test > r_min)

root = np.sqrt(r**2 - 4 * (1 + r))
edges = [f_c * (r + s * root) / (2 * (1 + r)) for s in (-1, 1)]
edges_field = []
for edge in edges:
    found = brentq(lambda f: terminal_field(f).real / terminal_field(f).imag
                   - 1, 0.6 * edge, 1.5 * edge)
    assert abs(found / edge - 1) < 0.03   # liner surface not equipotential
    edges_field.append(found)

f_peak = f_c / np.sqrt(1 + r)
table = []
for f in (0.1e9, 1e9, f_peak, 10e9, f_c, 50e9):
    Yf = terminal_field(f)
    lumped, full = ratio_formula(f / f_c, r), Yf.real / Yf.imag
    assert abs(lumped / full - 1) < 0.03  # same reason as above
    table.append((f, f_c / f, lumped, full))

# Field leaving the two silicon faces into oxide
M = 400
th = (np.arange(M) + 0.5) * 2 * np.pi / M
z1 = p / 2 + b * np.exp(1j * th)
surface_field = -(line_charge_slope(z1, b, p) * np.exp(1j * th)).real
charge = surface_field * b * 2 * np.pi / M
z_all = np.concatenate([z1, -z1.conj()])
q_all = np.concatenate([charge, -charge])
Lambda = -(q_all @ abs(z_all[:, None] - z_all[None, :]) @ q_all) / (2 * np.pi)
tk, wk = np.polynomial.legendre.leggauss(500)
k = (tk + 1) * 20 / b
wk = wk * 20 / b
ta, wa = np.polynomial.legendre.leggauss(240)
fourier = 0.0
for alpha, weight in zip((ta + 1) * np.pi / 4, wa * np.pi / 4):
    s_k = 2 * (np.sin(np.outer(k * np.cos(alpha), z1.real))
               * np.cos(np.outer(k * np.sin(alpha), z1.imag))) @ charge
    fourier += weight * np.sum(wk * s_k**2 / k**2) / np.pi**2
assert abs(fourier / Lambda - 1) < 0.01   # cut-off in wave number
C_ends = 2 * eps_ox * Lambda
f_ends = f_c / (1 + C_ends / (C * L))

# Depletion around the liner at the onset of strong inversion, 300 K
T0, mobility, n_i = 300.0, 0.045, 1e16     # K, m2/Vs, m^-3 (rough)
N_A = 1 / (sc.e * mobility * rho)
band_bend = 2 * sc.k * T0 / sc.e * np.log(N_A / n_i)


def depletion_drop(w):
    return sc.e * N_A / (2 * eps_si) * (
        w**2 * np.log(w / b) - (w**2 - b**2) / 2)


w_dep = brentq(lambda w: depletion_drop(w) - band_bend, 1.001 * b, 3 * b)
poisson = solve_ivp(
    lambda s, y: [y[1], sc.e * N_A * UM**2 / eps_si - y[1] / s],
    (w_dep / UM, b / UM), [0.0, 0.0], rtol=1e-9, atol=1e-12)
assert abs(poisson.y[0, -1] / band_bend - 1) < 1e-6
C_dep = 2 * np.pi * eps_si / np.log(w_dep / b)
C_L_dep = 0.5 / (1 / C_one + 1 / C_dep)
r_dep = C_L_dep / (eps_si * shape_factor(w_dep, p))

# Other neglected effects
T_hot, exponent = 375.0, 2.2               # rough mobility exponent
rho_hot = rho * (T_hot / T0)**exponent
f_hot = 1 / (2 * np.pi * rho_hot * eps_si)
omega_c = 2 * np.pi * f_c
skin = np.sqrt(2 * rho / (omega_c * sc.mu_0))
wavelength = sc.c / (f_c * np.sqrt(eps_si / sc.epsilon_0))
mass_ratio = 0.37                          # rough hole conductivity mass
inertia = omega_c * mobility * mass_ratio * sc.m_e / sc.e
piezo, stress = 7e-10, 1e8                 # 1/Pa (rough), Pa
E_max = surface_field.max()
assert skin > 10 * p and wavelength > 10 * p and inertia < 0.1

print(f"Resistivity: {rho*100:.1f} ohm cm")
print(f"Relative permittivity, silicon: {eps_si/sc.epsilon_0:.1f}")
print(f"Relative permittivity, oxide: {eps_ox/sc.epsilon_0:.1f}")
print(f"Copper radius a: {a/UM:.2f} um; outer liner radius b: {b/UM:.2f} um")
print(f"Pitch p: {p/UM:.1f} um; depth L: {L/UM:.1f} um")
print(f"Relaxation time rho*eps: {rho*eps_si*1e12:.2f} ps")
print(f"Crossover f_c: {f_c/1e9:.2f} GHz")
print(f"Shape factor K: {K:.4f}")
print(f"Silicon conductance G*L: {G*L*1e3:.3f} mS")
print(f"Silicon resistance 1/(G*L): {1/(G*L):.1f} ohm")
print(f"Silicon capacitance C*L: {C*L*1e15:.3f} fF")
for pitch, K_row, f_row in pitch_rows:
    print(f"Pitch {pitch/UM:.0f} um: K = {K_row:.4f}, "
          f"f_c from heat and charge = {f_row/1e9:.3f} GHz")
print(f"One liner, capacitance: {C_one*L*1e15:.1f} fF")
print(f"Two liners in series C_L*L: {C_L*L*1e15:.1f} fF")
print(f"Ratio r = C_L/C: {r:.2f}; least r for a window: {r_min:.3f}")
print(f"Peak terminal Re/Im: {peak_formula(r):.3f} at {f_peak/1e9:.2f} GHz")
print(f"Window, formula: {edges[0]/1e9:.3f} to {edges[1]/1e9:.2f} GHz")
print(f"Window, full field: {edges_field[0]/1e9:.3f} to "
      f"{edges_field[1]/1e9:.2f} GHz")
print("f (GHz) | silicon cond./disp. | terminal Re/Im | same, full field")
for f, silicon, lumped, full in table:
    print(f"{f/1e9:.2f} | {silicon:.3f} | {lumped:.4f} | {full:.4f}")
print(f"End fields, length Lambda per face: {Lambda/UM:.2f} um")
print(f"End fields, added capacitance (upper bound): {C_ends*1e15:.3f} fF "
      f"({100*C_ends/(C*L):.1f} % of C*L)")
print(f"Crossover with end fields (lower bound): {f_ends/1e9:.2f} GHz")
print(f"Hole mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"Acceptor density: {N_A*1e-6:.2e} cm^-3")
print(f"Intrinsic density (rough): {n_i*1e-6:.1e} cm^-3")
print(f"Band bending at strong inversion: {band_bend:.3f} V")
print(f"Depletion width: {(w_dep-b)/UM:.3f} um")
print(f"Depleted: C_L*L = {C_L_dep*L*1e15:.1f} fF, r = {r_dep:.2f}")
print(f"Depleted: peak terminal Re/Im = {peak_formula(r_dep):.3f}")
print(f"Mobility exponent (rough): {exponent:.1f}")
print(f"At {T_hot:.0f} K: rho = {rho_hot*100:.1f} ohm cm, "
      f"f_c = {f_hot/1e9:.2f} GHz")
print(f"Skin depth at f_c, good-conductor formula: {skin*1e3:.2f} mm")
print(f"Wavelength at f_c, loss-free formula: {wavelength*1e3:.2f} mm")
print(f"Hole mass ratio (rough): {mass_ratio:.2f}; "
      f"omega*tau at f_c: {inertia:.4f}")
print(f"Piezoresistive coefficient (rough): {piezo*1e9:.2f} per GPa")
print(f"Resistivity change for one stress component of {stress/1e6:.0f} MPa: "
      f"{100*piezo*stress:.1f} %")
print(f"Largest silicon field for 1 V across it: {E_max/100:.0f} V/cm")
print(f"Hole drift speed there: {mobility*E_max*100:.2e} cm/s")
print("OK")
```

Printed output:

```
Resistivity: 10.0 ohm cm
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Copper radius a: 2.50 um; outer liner radius b: 2.60 um
Pitch p: 20.0 um; depth L: 50.0 um
Relaxation time rho*eps: 10.36 ps
Crossover f_c: 15.36 GHz
Shape factor K: 1.5530
Silicon conductance G*L: 0.777 mS
Silicon resistance 1/(G*L): 1287.8 ohm
Silicon capacitance C*L: 8.044 fF
Pitch 7 um: K = 3.8797, f_c from heat and charge = 15.363 GHz
Pitch 20 um: K = 1.5530, f_c from heat and charge = 15.363 GHz
Pitch 60 um: K = 1.0015, f_c from heat and charge = 15.363 GHz
One liner, capacitance: 276.6 fF
Two liners in series C_L*L: 138.3 fF
Ratio r = C_L/C: 17.19; least r for a window: 4.828
Peak terminal Re/Im: 2.015 at 3.60 GHz
Window, formula: 0.957 to 13.56 GHz
Window, full field: 0.951 to 13.51 GHz
f (GHz) | silicon cond./disp. | terminal Re/Im | same, full field
0.10 | 153.633 | 0.1118 | 0.1137
1.00 | 15.363 | 1.0390 | 1.0438
3.60 | 4.265 | 2.0154 | 1.9945
10.00 | 1.536 | 1.2851 | 1.2796
15.36 | 1.000 | 0.8958 | 0.8932
50.00 | 0.307 | 0.2889 | 0.2884
End fields, length Lambda per face: 12.45 um
End fields, added capacitance (upper bound): 0.860 fF (10.7 % of C*L)
Crossover with end fields (lower bound): 13.88 GHz
Hole mobility (rough): 450 cm2/Vs
Acceptor density: 1.39e+15 cm^-3
Intrinsic density (rough): 1.0e+10 cm^-3
Band bending at strong inversion: 0.612 V
Depletion width: 0.725 um
Depleted: C_L*L = 44.8 fF, r = 4.86
Depleted: peak terminal Re/Im = 1.003
Mobility exponent (rough): 2.2
At 375 K: rho = 16.3 ohm cm, f_c = 9.40 GHz
Skin depth at f_c, good-conductor formula: 1.28 mm
Wavelength at f_c, loss-free formula: 5.70 mm
Hole mass ratio (rough): 0.37; omega*tau at f_c: 0.0091
Piezoresistive coefficient (rough): 0.70 per GPa
Resistivity change for one stress component of 100 MPa: 7.0 %
Largest silicon field for 1 V across it: 1240 V/cm
Hole drift speed there: 5.58e+05 cm/s
OK
```
